# Ranking sc, bcc and fcc k-point superlattices for exponentially decaying coefficients: verification in Python

```python
# Result under test: for f(k) = sum_R exp(-h|R|) exp(i k.R), the error of a
# Gamma-containing grid is S(x) = sum_{T != 0} exp(-h|T|), T in a superlattice
# of volume L^3, x = h L. With full sums sc is always worst; bcc is best below
# one crossing x*, fcc above it. Lengths are in units of L unless stated.
# theta(t) = sum_T exp(-t |T|^2); S is a positive Gaussian mixture of theta - 1.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

pi = np.pi
names = ("sc", "bcc", "fcc")
edge = {"sc": 1.0, "bcc": 2 ** (1 / 3), "fcc": 4 ** (1 / 3)}

# Explicit lattice points, grouped into shells of integer squared length
M = 50
ax = np.arange(-M, M + 1)
X, Y, Z = np.meshgrid(ax, ax, ax, indexing="ij")
norm2 = X**2 + Y**2 + Z**2
inside = norm2 <= M * M
masks = {"sc": inside,
         "bcc": inside & ((X - Y) % 2 == 0) & ((Y - Z) % 2 == 0),
         "fcc": inside & ((X + Y + Z) % 2 == 0)}
scale = {"sc": 1.0, "bcc": edge["bcc"] / 2, "fcc": edge["fcc"] / 2}
shell_r, shell_n = {}, {}
for s in names:
    counts = np.bincount(norm2[masks[s]])
    m = np.nonzero(counts)[0]
    shell_r[s] = scale[s] * np.sqrt(m[1:])
    shell_n[s] = counts[m[1:]]
dist = {s: shell_r[s][0] for s in names}
near = {s: int(shell_n[s][0]) for s in names}
assert [near[s] for s in names] == [6, 8, 12]
assert abs(dist["bcc"] - 3**0.5 / 2 ** (2 / 3)) < 1e-12
assert abs(dist["fcc"] - 2 ** (1 / 6)) < 1e-12


def shell_sum(s, x):
    return float(np.sum(shell_n[s] * np.exp(-x * shell_r[s])))


def leading(s, x):
    return near[s] * np.exp(-dist[s] * x)


# Jacobi theta functions; theta - 1 is formed without subtracting 1
n_pos = np.arange(1, 301)


def theta_minus_one(s, t):
    t = np.atleast_1d(np.asarray(t, float))[:, None]
    a = {"sc": 1.0, "bcc": edge["bcc"]**2, "fcc": edge["fcc"]**2 / 4}[s]
    terms = 2 * np.exp(-a * t * n_pos**2)
    e3 = terms.sum(axis=1)
    cube3 = 3 * e3 + 3 * e3**2 + e3**3
    if s == "sc":
        return cube3
    if s == "bcc":
        theta2 = (2 * np.exp(-a * t * (n_pos - 0.5)**2)).sum(axis=1)
        return cube3 + theta2**3
    e4 = (terms * (-1.0)**n_pos).sum(axis=1)
    return 0.5 * (cube3 + 3 * e4 + 3 * e4**2 + e4**3)


du = 0.02
t_grid = np.exp(np.arange(np.log(1e-3), np.log(400.0), du))
theta_grid = {s: theta_minus_one(s, t_grid) for s in names}


def full_sum(s, x):
    w = np.exp(-x * x / (4 * t_grid)) / np.sqrt(t_grid)
    return float(x / (2 * np.sqrt(pi)) * du * np.sum(w * theta_grid[s]))


for s in names:
    for x in (1.5, 3.0, 7.0, 15.0):
        assert abs(full_sum(s, x) / shell_sum(s, x) - 1) < 1e-8
    assert abs(full_sum(s, 60.0) / leading(s, 60.0) - 1) < 1e-4
    print(f"{s}: edge/L {edge[s]:.5f}, nearest/L {dist[s]:.5f}, "
          f"neighbours {near[s]}")

# Aliasing on real k-grids: simple cubic crystal with unit spacing
h = 1.2
b = np.arange(-24, 25)
R = np.array(np.meshgrid(b, b, b, indexing="ij")).reshape(3, -1)
coef = np.exp(-h * np.sqrt((R**2).sum(axis=0)))
cells = {"sc": (4, 4 * np.eye(3, dtype=int)),
         "bcc": (4, 2 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])),
         "fcc": (6, 3 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]))}
print(f"k-grid test: h = {h} per crystal spacing")
for s in names:
    D, A = cells[s]
    j = np.array(np.meshgrid(*[np.arange(D)] * 3)).reshape(3, -1)
    j = j[:, np.all((A @ j) % D == 0, axis=0)]
    N = j.shape[1]
    assert N == round(abs(np.linalg.det(A)))
    mean = np.mean([np.dot(coef, np.cos(2 * pi * (q @ R) / D)) for q in j.T])
    x = h * N ** (1 / 3)
    assert abs((mean - 1) - full_sum(s, x)) < 1e-8
    print(f"{s}: N {N}, hL {x:.4f}, grid error {mean - 1:.7f}, "
          f"theta {full_sum(s, x):.7f}")

# Order of the theta functions and their duality
t_test = np.geomspace(0.5, pi**2 / 0.5, 80)
th = {s: theta_minus_one(s, t_test) for s in names}
dual = (pi / t_test)**1.5 * (1 + theta_minus_one("fcc", pi**2 / t_test))
assert np.allclose(1 + th["bcc"], dual, rtol=1e-12, atol=0)
delta = th["fcc"] - th["bcc"]
assert np.all(delta[t_test < pi] > 0) and np.all(delta[t_test > pi] < 0)
assert np.all(th["sc"] > np.maximum(th["bcc"], th["fcc"]))

# Bounds proving that exp(phi t) (theta_fcc - theta_bcc) falls for t >= pi
phi, beta, b2 = dist["fcc"]**2, dist["bcc"]**2, edge["bcc"]**2


def part_A(t):
    return (-8 * (phi - beta) * np.exp((phi - beta) * t)
            + 6 * (b2 - phi) * np.exp(-(b2 - phi) * t))


bracket = 6 * phi - 12 * (2 * b2 - phi) * np.exp(-2 * (b2 - phi) * pi)
B_bound = -np.exp(-3.2 * phi) * bracket
gap = shell_r["bcc"][3:]**2 - phi
tail_ratio = (np.sum(shell_n["bcc"][3:] * gap * np.exp(-gap * pi))
              / (48 * phi * np.exp(-2 * phi * pi)))
sc_bound = float(np.exp(pi) * theta_minus_one("bcc", pi)[0])
assert part_A(pi) + B_bound < 0 and part_A(3.2) < 0
assert bracket > 0 and tail_ratio < 1 and sc_bound < 6
# the exponent of the third bcc shell in part B, and the whole derivative
assert abs(shell_r["bcc"][2]**2 - 2 * b2) < 1e-12


def scaled_delta(t):
    d = theta_minus_one("fcc", t) - theta_minus_one("bcc", t)
    return float((np.exp(phi * t) * d)[0])


B_pi = (-6 * phi * np.exp(-phi * pi)
        + 12 * (2 * b2 - phi) * np.exp(-(2 * b2 - phi) * pi))
tail_pi = -48 * phi * np.exp(-2 * phi * pi) * (1 - tail_ratio)
slope_fd = (scaled_delta(pi + 1e-3) - scaled_delta(pi - 1e-3)) / 2e-3
assert abs(slope_fd - (part_A(pi) + B_pi + tail_pi)) < 1e-3
print(f"A(pi) {part_A(pi):.4f}, A(3.2) {part_A(3.2):.4f}")
print(f"bound on B for pi<=t<=3.2: {B_bound:.4f}")
print(f"tail ratio at pi {tail_ratio:.4f}")
print(f"exp(pi)(theta_bcc(pi)-1) = {sc_bound:.4f}, compare 6")

# Small-x behaviour from reciprocal-lattice sums of |g|^-4, G = 2 pi g
inv4 = {}
for s in names:
    K = M * scale[s]
    excess = 1 + shell_n[s].sum() - 4 * pi * K**3 / 3
    inv4[s] = (np.sum(shell_n[s] / shell_r[s]**4)
               + 4 * pi / K - excess / K**4)
reciprocal = {"sc": "sc", "bcc": "fcc", "fcc": "bcc"}
for s in names:
    rest = full_sum(s, 0.5) - (8 * pi / 0.5**3 - 1)
    linear = 8 * pi * 0.5 * inv4[reciprocal[s]] / (2 * pi)**4
    assert abs(rest / linear - 1) < 0.01


def folded(t):
    d = theta_minus_one("bcc", t) - theta_minus_one("fcc", t)
    return float(d[0]) * (t * pi**-2.5 - t**-1.5)


slope = quad(folded, pi, 60, epsabs=1e-13, limit=200)[0] / (2 * pi**0.5)
slope_G = 8 * pi * (inv4["bcc"] - inv4["fcc"]) / (2 * pi)**4
assert slope > 0 and abs(slope / slope_G - 1) < 0.02
print(f"(S_fcc-S_bcc)/x at x->0: theta {slope:.4e}, "
      f"reciprocal {slope_G:.4e}")

# Crossings: leading terms against full sums
cross = {}
for p, q in (("sc", "bcc"), ("sc", "fcc"), ("bcc", "fcc")):
    cross[p, q] = np.log(near[q] / near[p]) / (dist[q] - dist[p])
    print(f"leading-term crossing {p}/{q}: hL = {cross[p, q]:.3f}")
x_star = brentq(lambda x: full_sum("fcc", x) - full_sum("bcc", x), 2, 6,
                xtol=1e-11)
x_shell = brentq(lambda x: shell_sum("fcc", x) - shell_sum("bcc", x), 2, 6,
                 xtol=1e-11)
assert abs(x_star - x_shell) < 1e-6
print(f"full crossing bcc/fcc: hL = {x_star:.5f} (theta), "
      f"{x_shell:.5f} (shells)")
print(f"error at full crossing: bcc {full_sum('bcc', x_star):.6f}, "
      f"sc {full_sum('sc', x_star):.6f}")
for x in np.arange(0.5, 30.01, 0.25):
    S = {s: full_sum(s, x) for s in names}
    assert S["sc"] > max(S["bcc"], S["fcc"])
    assert (S["fcc"] > S["bcc"]) == (x < x_star)
xs = np.linspace(0.5, x_star, 300)
adv = np.array([1 - full_sum("bcc", x) / full_sum("fcc", x) for x in xs])
print(f"largest relative bcc advantage {adv.max():.3e} "
      f"at hL = {xs[adv.argmax()]:.2f}")

# The second bcc shell removes the leading-term bcc/fcc crossing
xc = cross["bcc", "fcc"]
share = shell_n["bcc"][1] * np.exp(-shell_r["bcc"][1] * xc)
share /= leading("bcc", xc)
xx = np.linspace(0, 40, 4001)
two = leading("bcc", xx) + 6 * np.exp(-edge["bcc"] * xx)
ratio = two / leading("fcc", xx)
assert ratio.min() > 1
print(f"bcc second/first shell at hL={xc:.2f}: {share:.4f}")
print(f"least (two bcc shells)/(first fcc shell): {ratio.min():.4f} "
      f"at hL = {xx[ratio.argmin()]:.2f}")

print("errors, dimensionless: sc, bcc, fcc; order from least error")
for x in (2.0, 3.0, 4.0, 6.0, 8.0, 10.0, 13.0, 20.0):
    for label, fun in (("full", full_sum), ("lead", leading)):
        v = {s: fun(s, x) for s in names}
        order = "<".join(sorted(names, key=v.get))
        print(f"hL {x:4.1f} {label} " +
              " ".join(f"{v[s]:.5e}" for s in names) + " " + order)

# Points needed for a chosen error, at fixed h: N is proportional to x^3
target = 1e-6
need = {s: brentq(lambda x: np.log(full_sum(s, x) / target), 5, 30)
        for s in names}
print(f"target error {target:.0e}")
for s in names:
    print(f"{s}: hL {need[s]:.4f}, N/N_sc {(need[s] / need['sc'])**3:.4f}, "
          f"asymptotic {dist[s]**-3:.4f}")
print("all good")
```

Printed output:

```
sc: edge/L 1.00000, nearest/L 1.00000, neighbours 6
bcc: edge/L 1.25992, nearest/L 1.09112, neighbours 8
fcc: edge/L 1.58740, nearest/L 1.12246, neighbours 12
k-grid test: h = 1.2 per crystal spacing
sc: N 64, hL 4.8000, grid error 0.0660239, theta 0.0660239
bcc: N 32, hL 3.8098, grid error 0.2004983, theta 0.2004983
fcc: N 54, hL 4.5357, grid error 0.0826842, theta 0.0826842
A(pi) 0.0122, A(3.2) -0.0039
bound on B for pi<=t<=3.2: -0.0820
tail ratio at pi 0.2171
exp(pi)(theta_bcc(pi)-1) = 5.3579, compare 6
(S_fcc-S_bcc)/x at x->0: theta 1.5721e-04, reciprocal 1.5717e-04
leading-term crossing sc/bcc: hL = 3.157
leading-term crossing sc/fcc: hL = 5.660
leading-term crossing bcc/fcc: hL = 12.938
full crossing bcc/fcc: hL = 3.85392 (theta), 3.85392 (shells)
error at full crossing: bcc 0.189757, sc 0.198532
largest relative bcc advantage 1.255e-04 at hL = 3.04
bcc second/first shell at hL=12.94: 0.0844
least (two bcc shells)/(first fcc shell): 1.0212 at hL = 7.05
errors, dimensionless: sc, bcc, fcc; order from least error
hL  2.0 full 2.62601e+00 2.61374e+00 2.61389e+00 bcc<fcc<sc
hL  2.0 lead 8.12012e-01 9.02302e-01 1.27123e+00 sc<bcc<fcc
hL  3.0 full 5.86154e-01 5.74697e-01 5.74769e-01 bcc<fcc<sc
hL  3.0 lead 2.98722e-01 3.03028e-01 4.13756e-01 sc<bcc<fcc
hL  4.0 full 1.66625e-01 1.58361e-01 1.58351e-01 fcc<bcc<sc
hL  4.0 lead 1.09894e-01 1.01769e-01 1.34668e-01 bcc<sc<fcc
hL  6.0 full 1.76794e-02 1.49855e-02 1.49360e-02 fcc<bcc<sc
hL  6.0 lead 1.48725e-02 1.14783e-02 1.42662e-02 bcc<fcc<sc
hL  8.0 full 2.16807e-03 1.55551e-03 1.53408e-03 fcc<bcc<sc
hL  8.0 lead 2.01278e-03 1.29461e-03 1.51129e-03 bcc<fcc<sc
hL 10.0 full 2.81314e-04 1.66506e-04 1.60954e-04 fcc<bcc<sc
hL 10.0 lead 2.72400e-04 1.46016e-04 1.60100e-04 bcc<fcc<sc
hL 13.0 full 1.36877e-05 5.99418e-06 5.52698e-06 fcc<bcc<sc
hL 13.0 lead 1.35620e-05 5.53087e-06 5.52018e-06 fcc<bcc<sc
hL 20.0 full 1.23732e-08 2.73342e-09 2.13609e-09 fcc<bcc<sc
hL 20.0 lead 1.23669e-08 2.66508e-09 2.13599e-09 fcc<bcc<sc
target error 1e-06
sc: hL 15.6104, N/N_sc 1.0000, asymptotic 1.0000
bcc: hL 14.6240, N/N_sc 0.8222, asymptotic 0.7698
fcc: hL 14.5226, N/N_sc 0.8052, asymptotic 0.7071
all good
```
